# Oxygen solubility in rigid silica by Widom insertion, with rare-void errors: a program that tests the result

```python
"""Widom insertion of rigid O2 into rigid, disordered silica networks.

Result under test: the dilute solubility ratio B = c_dissolved/c_gas is
    B(beta) = < exp(-beta U) >  over uniform positions and orientations,
and n insertions give it with squared relative error (1/chi - 1)/n,
    chi = B(beta)^2 / B(2 beta).
U = phi(s) + phi(s + d n): phi is the energy of one O2 site, s the position of
one end, n the molecular axis, d the bond length.  An independent Fourier sum
    B = sum_k |f_k|^2 sin(k d)/(k d),   f = exp(-beta phi),
serves as reference.  Lengths are in angstrom, energies are U/k_B in kelvin,
and beta = 1/T in 1/kelvin.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

N_SI, DENSITY = 64, 2.20                      # formula units, g/cm^3
MASS = 28.085 + 2 * 15.999                    # SiO2, atomic mass units
BOX = (N_SI * MASS * const.atomic_mass * 1e3 / DENSITY) ** (1 / 3) * 1e8
BOND, SIGMA, EPS, CUT = 1.2, 2.9, 60.0, 7.0   # O2 model
TEMP = 1200.0
BETA = 1 / TEMP
N_SWITCH, N_NET, GRID = 8, 8, 56
EV = const.k / const.e                        # eV per kelvin
assert CUT < BOX / 2


def wrap(delta):
    return delta - BOX * np.rint(delta * (1 / BOX))


# ---------------------------------------------------------------- networks
def make_network(seed):
    """Diamond Si net, disjoint bond switches, bridging O, spring relaxation."""
    rng = np.random.default_rng(seed)
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.array([[i, j, k] for i in (0, 1) for j in (0, 1) for k in (0, 1)])
    silicon = (cells[:, None] + basis[None]).reshape(-1, 3) * BOX / 2
    dist = np.linalg.norm(wrap(silicon[:, None] - silicon[None]), axis=2)
    bonds = [[i, j] for i in range(N_SI) for j in range(i + 1, N_SI)
             if dist[i, j] < 0.25 * BOX]
    assert len(bonds) == 2 * N_SI
    used, done = set(), 0
    for _ in range(20000):
        if done == N_SWITCH:
            break
        b, c = bonds[int(rng.integers(len(bonds)))]
        if b in used or c in used:
            continue
        at_b = [k for k, p in enumerate(bonds) if b in p and c not in p]
        at_c = [k for k, p in enumerate(bonds) if c in p and b not in p]
        kb = at_b[int(rng.integers(len(at_b)))]
        kc = at_c[int(rng.integers(len(at_c)))]
        a, d = sum(bonds[kb]) - b, sum(bonds[kc]) - c
        if a == d or a in used or d in used:
            continue
        bonds[kb], bonds[kc] = [a, c], [b, d]
        used |= {a, b, c, d}
        done += 1
    assert done == N_SWITCH
    pairs = np.array(bonds)
    first, second = silicon[pairs[:, 0]], silicon[pairs[:, 1]]
    oxygen = first + 0.5 * wrap(second - first) + rng.normal(0, 0.3, first.shape)
    start = np.vstack([silicon, oxygen])
    size = len(start)
    is_si = np.arange(size) < N_SI
    both_si = is_si[:, None] & is_si[None]
    both_o = ~is_si[:, None] & ~is_si[None]
    rest = np.where(both_si, 4.0, np.where(both_o, 3.2, 3.3))
    stiff = np.full((size, size), 2.0)
    linked = np.zeros((size, size), bool)

    def link(i, j, length, constant):
        for x, y in ((i, j), (j, i)):
            rest[x, y], stiff[x, y], linked[x, y] = length, constant, True

    for k, (i, j) in enumerate(bonds):
        link(i, j, 3.10, 2.0)
        link(i, N_SI + k, 1.61, 30.0)
        link(j, N_SI + k, 1.61, 30.0)
    for i in range(N_SI):
        own = [N_SI + k for k, p in enumerate(bonds) if i in p]
        for x in range(4):
            for y in range(x):
                link(own[x], own[y], 1.61 * np.sqrt(8 / 3), 5.0)
    np.fill_diagonal(stiff, 0.0)
    eye = np.eye(size)

    def energy(flat):
        pos = flat.reshape(-1, 3)
        delta = wrap(pos[:, None] - pos[None])
        r = np.sqrt(np.einsum('ijk,ijk->ij', delta, delta)) + eye
        stretch = r - rest
        stretch = np.where(linked, stretch, np.minimum(stretch, 0.0))
        force = stiff * stretch
        grad = np.einsum('ij,ijk->ik', force / r, delta)
        return 0.25 * np.sum(force * stretch), grad.ravel()

    fit = minimize(energy, start.ravel(), jac=True, method='L-BFGS-B',
                   options={'maxiter': 200})
    pos = fit.x.reshape(-1, 3)
    silicon, oxygen = pos[:N_SI], pos[N_SI:]
    near = np.linalg.norm(wrap(silicon[:, None] - oxygen[None]), axis=2) < 2.2
    wanted = np.zeros_like(near)
    wanted[pairs[:, 0], np.arange(len(pairs))] = True
    wanted[pairs[:, 1], np.arange(len(pairs))] = True
    arm1 = wrap(silicon[pairs[:, 0]] - oxygen)
    arm2 = wrap(silicon[pairs[:, 1]] - oxygen)
    len1, len2 = np.linalg.norm(arm1, axis=1), np.linalg.norm(arm2, axis=1)
    cosine = np.clip(np.sum(arm1 * arm2, axis=1) / (len1 * len2), -1, 1)
    return (np.array_equal(near, wanted), oxygen % BOX,
            np.concatenate([len1, len2]), np.degrees(np.arccos(cosine)))


# ---------------------------------------------------------------- energies
S6_CUT = (SIGMA / CUT) ** 6
SHIFT = 4 * EPS * (S6_CUT ** 2 - S6_CUT)


def pair_energy(r2):
    q = SIGMA ** 2 / np.maximum(r2, 0.25)
    s6 = q * q * q
    return np.where(r2 < CUT * CUT, 4 * EPS * s6 * (s6 - 1) - SHIFT, 0.0)


def site_energy(points, oxygen):
    total = np.zeros(len(points))
    for lo in range(0, len(points), 8192):
        xyz = points[lo:lo + 8192].T.copy()
        part = np.zeros(xyz.shape[1])
        for atom in oxygen:
            r2 = np.zeros_like(part)
            for axis in range(3):
                delta = wrap(xyz[axis] - atom[axis])
                r2 += delta * delta
            part += pair_energy(r2)
        total[lo:lo + 8192] = part
    return total


def grid_energy(oxygen, m):
    axis = np.arange(m) * BOX / m
    phi = np.zeros((m, m, m))
    for atom in oxygen:
        x2, y2, z2 = (wrap(axis - atom[i]) ** 2 for i in range(3))
        phi += pair_energy(x2[:, None, None] + y2[None, :, None] + z2)
    return phi


def contribution_map(phi, beta):
    """f(s) times its average over the sphere of radius BOND about s."""
    m = len(phi)
    k = 2 * np.pi * np.fft.fftfreq(m, BOX / m)
    kk = np.sqrt(k[:, None, None] ** 2 + k[None, :, None] ** 2 + k ** 2)
    f = np.exp(-beta * phi)
    shell = np.fft.ifftn(np.fft.fftn(f) * np.sinc(kk * BOND / np.pi)).real
    return f * shell


def reference(phi, beta):
    return contribution_map(phi, beta).mean()


def random_axes(n, rng):
    v = rng.normal(size=(n, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]


def insert(oxygen, n, rng):
    end = rng.random((n, 3)) * BOX
    other = end + BOND * random_axes(n, rng)
    return end, site_energy(end, oxygen) + site_energy(other, oxygen)


def blocks(values, n):
    return values[:len(values) // n * n].reshape(-1, n)


# ---------------------------------------------------------------- build
networks, tried = [], 0
while len(networks) < N_NET and tried < 14:
    good, oxygen, lengths, angles = make_network(100 + tried)
    tried += 1
    if good:
        networks.append((oxygen, lengths, angles))
assert len(networks) == N_NET, "too few fully coordinated networks"
rng = np.random.default_rng(7)
host, lengths, angles = networks[0]
phis = [grid_energy(net[0], GRID) for net in networks]
phi = phis[0]
B1, B2, B4 = (reference(phi, j * BETA) for j in (1, 2, 4))
chi = B1 ** 2 / B2
fine = grid_energy(host, 72)
grid_err = max(abs(reference(fine, j * BETA) / b - 1) for j, b in ((1, B1), (2, B2)))
assert grid_err < 0.01

# direct insertion against the Fourier reference: mean, variance, energy
N = 300000
end, U = insert(host, N, rng)
w = np.exp(-BETA * U)
B_mc, se_exact = w.mean(), np.sqrt((B2 - B1 ** 2) / N)
assert abs(B_mc - B1) < 5 * se_exact + 0.01 * B1
assert abs(np.mean(w * w) - B2) < 5 * np.sqrt((B4 - B2 ** 2) / N) + 0.01 * B2
U_mc = np.sum(w * U) / np.sum(w)
U_se = np.std(w * (U - U_mc)) / B_mc / np.sqrt(N)
step = 1e-3 * BETA
U_ref = -(np.log(reference(phi, BETA + step))
          - np.log(reference(phi, BETA - step))) / (2 * step)
assert abs(U_mc - U_ref) < 5 * U_se + 0.01 * TEMP

# where the average comes from: volume fractions and the richest sphere
share = np.maximum(contribution_map(phi, BETA), 0)
ranked = np.cumsum(np.sort(share.ravel())[::-1]) / share.sum()
vol50, vol90 = (np.searchsorted(ranked, x) / share.size for x in (0.5, 0.9))
RADIUS = 1.5
ax2 = wrap(np.arange(GRID) * BOX / GRID) ** 2
ball = (ax2[:, None, None] + ax2[None, :, None] + ax2 < RADIUS ** 2).astype(float)
in_ball = np.fft.ifftn(np.fft.fftn(share) * np.fft.fftn(ball)).real
centre = np.array(np.unravel_index(in_ball.argmax(), in_ball.shape)) * BOX / GRID
q_void = in_ball.max() / share.sum()
p_void = 4 / 3 * np.pi * RADIUS ** 3 / BOX ** 3
n_miss = int(round(1 / p_void))
hit = np.sum(wrap(end - centre) ** 2, axis=1) < RADIUS ** 2
missed = ~blocks(hit, n_miss).any(axis=1)
miss_law = (1 - p_void) ** n_miss
miss_seen = missed.mean()
assert abs(miss_seen - miss_law) < 5 * np.sqrt(miss_law * (1 - miss_law) / len(missed))
miss_means = blocks(w, n_miss)[missed].mean(axis=1)
low_law = (1 - q_void) / (1 - p_void)
low_seen = miss_means.mean() / B1
low_se = miss_means.std() / B1 / np.sqrt(len(miss_means))
assert abs(low_seen - low_law) < 5 * low_se + 0.02

# nominal 95 percent intervals of short and longer runs


def coverage(n):
    part = blocks(w, n)
    mean, se = part.mean(axis=1), part.std(axis=1, ddof=1) / np.sqrt(n)
    return (np.mean(np.abs(mean - B1) < 1.96 * se), np.mean(mean < B1),
            np.corrcoef(mean, se)[0, 1])


n_short, n_long = int(round(2 / chi)), int(round(20 / chi))
cov_short, below_short, corr_short = coverage(n_short)
cov_long = coverage(n_long)[0]
assert cov_short < 0.9 and cov_long > cov_short
assert below_short > 0.5 and corr_short > 0.5

# bias of the logarithm, by resampling the stored insertions
n_log = int(round(25 / chi))
repeats = max(100, int(3e7 / n_log))
x = np.array([w[rng.integers(0, N, n_log)].mean() for _ in range(repeats)]) / B_mc - 1
v_log = w.var() / B_mc ** 2 / n_log
third = np.mean((w / B_mc - 1) ** 3) / n_log ** 2
log_terms = np.log1p(x) - x          # the mean of x vanishes exactly
log_bias = log_terms.mean()
assert abs(log_bias + v_log / 2) < (abs(third) / 3 + v_log ** 2
                                    + 5 * log_terms.std() / np.sqrt(repeats))

# importance insertion: first end drawn from the map plus a uniform part
N_IMP, UNIFORM = 50000, 0.1
prob = (1 - UNIFORM) * share.ravel() / share.sum() + UNIFORM / share.size
prob /= prob.sum()
pick = rng.choice(share.size, N_IMP, p=prob)
corner = np.array(np.unravel_index(pick, share.shape)).T
end_imp = (corner + rng.random((N_IMP, 3)) - 0.5) * BOX / GRID
other_imp = end_imp + BOND * random_axes(N_IMP, rng)
U_imp = site_energy(end_imp, host) + site_energy(other_imp, host)
w_imp = np.exp(-BETA * U_imp) / (share.size * prob[pick])
B_imp, se_imp = w_imp.mean(), w_imp.std() / np.sqrt(N_IMP)
assert abs(B_imp - B1) < 5 * se_imp + 0.01 * B1
gain = (B2 - B1 ** 2) / w_imp.var()
assert gain > 2

# scatter between networks and the total variance
N_POOL, N_RUN = 60000, 300
moments = np.array([[reference(p, j * BETA) for j in (1, 2, 4)] for p in phis])
Bm, B2m, B4m = moments.T
within = B2m - Bm ** 2
runs = [blocks(w[:N_POOL], N_RUN).mean(axis=1)]
for net in networks[1:]:
    pool = np.exp(-BETA * insert(net[0], N_POOL, rng)[1])
    runs.append(blocks(pool, N_RUN).mean(axis=1))
runs = np.array(runs)
z = (runs.mean(axis=1) - Bm) / np.sqrt(within / N_POOL + (0.01 * Bm) ** 2)
assert np.max(np.abs(z)) < 5
var_law = Bm.var() + within.mean() / N_RUN
var_seen = runs.var()
fourth = np.mean(3 * (within / N_RUN + (Bm - Bm.mean()) ** 2) ** 2 + B4m / N_RUN ** 3)
assert abs(var_seen - var_law) < 5 * np.sqrt(fourth / runs.size)
B_avg, spread = Bm.mean(), Bm.std(ddof=1)
n_cross = within.mean() / spread ** 2
gas = const.atm / (const.k * TEMP) * 1e-6

# ---------------------------------------------------------------- output
print(f"cell edge: {BOX:.3f} angstrom; SiO2 units: {N_SI}; density: {DENSITY:.2f} g/cm^3")
print(f"O2 bond: {BOND} A; sigma: {SIGMA} A; eps/k: {EPS} K; cutoff: {CUT} A")
print(f"temperature: {TEMP:.0f} K; networks kept/tried: {N_NET}/{tried}")
print(f"network 1 Si-O length: mean {lengths.mean():.3f}, sd {lengths.std():.3f} angstrom")
print(f"network 1 Si-O-Si angle: mean {angles.mean():.1f}, sd {angles.std():.1f} degree")
print(f"network 1 B, Fourier reference: {B1:.4e}")
print(f"network 1 B(2 beta), Fourier reference: {B2:.4e}")
print(f"largest relative change on finer grid: {grid_err:.1e}")
print(f"direct insertions: {N}; B: {B_mc:.4e}; exact std error: {se_exact:.1e}")
print(f"direct mean of w^2: {np.mean(w * w):.4e}")
print(f"excess chemical potential: {-TEMP * np.log(B1) * EV:.4f} eV")
print(f"weighted insertion energy, direct: {U_mc * EV:.4f} +- {U_se * EV:.4f} eV")
print(f"weighted insertion energy, from slope of ln B: {U_ref * EV:.4f} eV")
print(f"useful fraction chi: {chi:.3e}; effective insertions: {N * chi:.0f}")
print(f"insertions for 1 percent error: {(1 / chi - 1) / 1e-4:.3e}")
print(f"volume fraction carrying 50 / 90 percent of B: {vol50:.3e} / {vol90:.3e}")
print(f"richest sphere, radius {RADIUS} A: volume fraction p {p_void:.3e}, share q {q_void:.3f}")
print(f"runs of {n_miss}: missing the sphere, seen {miss_seen:.3f}, law {miss_law:.3f}")
print(f"mean B of missing runs / true B: seen {low_seen:.3f} +- {low_se:.3f}, law {low_law:.3f}")
print(f"runs of {n_short}: coverage of 95 percent interval {cov_short:.3f}")
print(f"runs of {n_short}: fraction below true B {below_short:.3f}")
print(f"runs of {n_short}: correlation of mean and reported error {corr_short:.3f}")
print(f"runs of {n_long}: coverage of 95 percent interval {cov_long:.3f}")
print(f"runs of {n_log}: bias of ln B, seen {log_bias:.5f}, -v/2 {-v_log / 2:.5f}")
print(f"importance insertions: {N_IMP}; uniform part: {UNIFORM}")
print(f"importance B: {B_imp:.4e} +- {se_imp:.1e}; variance gain: {gain:.1f}")
for i, (b, s) in enumerate(zip(Bm, B2m)):
    print(f"network {i + 1}: B {b:.4e}, chi {b * b / s:.3e}")
print(f"network average B: {B_avg:.4e}; sd between networks: {spread:.2e}")
print(f"standard error of network average: {spread / np.sqrt(N_NET):.2e}")
print(f"largest network's share of the summed B: {Bm.max() / Bm.sum():.3f}")
print(f"single-network runs of {N_RUN}: variance seen {var_seen:.3e}, law {var_law:.3e}")
print(f"  of which between networks: {Bm.var():.3e}")
print(f"crossover insertions per network n*: {n_cross:.0f}")
print(f"gas density at 1 atm: {gas:.3e} cm^-3")
print(f"dissolved O2, network average: {B_avg * gas:.3e} cm^-3")
print(f"  standard error from networks: {spread / np.sqrt(N_NET) * gas:.1e} cm^-3")
chis = []
for t in (800, 1000, 1200, 1400):
    b, s = reference(phi, 1 / t), reference(phi, 2 / t)
    chis.append(b * b / s)
    print(f"network 1 at {t} K: B {b:.3e}, chi {chis[-1]:.3e}, "
          f"n for 1 percent {(1 / chis[-1] - 1) / 1e-4:.2e}")
assert np.all(np.diff(chis) > 0)
print("all tests passed")
```

Running it gives:

```
cell edge: 14.264 angstrom; SiO2 units: 64; density: 2.20 g/cm^3
O2 bond: 1.2 A; sigma: 2.9 A; eps/k: 60.0 K; cutoff: 7.0 A
temperature: 1200 K; networks kept/tried: 8/8
network 1 Si-O length: mean 1.661, sd 0.045 angstrom
network 1 Si-O-Si angle: mean 159.1, sd 14.1 degree
network 1 B, Fourier reference: 7.1266e-04
network 1 B(2 beta), Fourier reference: 6.6370e-04
largest relative change on finer grid: 2.0e-04
direct insertions: 300000; B: 6.7042e-04; exact std error: 4.7e-05
direct mean of w^2: 6.4774e-04
excess chemical potential: 0.7493 eV
weighted insertion energy, direct: 0.0595 +- 0.0079 eV
weighted insertion energy, from slope of ln B: 0.0629 eV
useful fraction chi: 7.652e-04; effective insertions: 230
insertions for 1 percent error: 1.306e+07
volume fraction carrying 50 / 90 percent of B: 1.276e-03 / 6.047e-03
richest sphere, radius 1.5 A: volume fraction p 4.871e-03, share q 0.600
runs of 205: missing the sphere, seen 0.368, law 0.368
mean B of missing runs / true B: seen 0.372 +- 0.048, law 0.402
runs of 2614: coverage of 95 percent interval 0.684
runs of 2614: fraction below true B 0.623
runs of 2614: correlation of mean and reported error 0.953
runs of 26135: coverage of 95 percent interval 0.909
runs of 32669: bias of ln B, seen -0.02269, -v/2 -0.02204
importance insertions: 50000; uniform part: 0.1
importance B: 7.2536e-04 +- 9.4e-06; variance gain: 149.0
network 1: B 7.1266e-04, chi 7.652e-04
network 2: B 8.4829e-04, chi 1.025e-03
network 3: B 1.0834e-03, chi 1.356e-03
network 4: B 1.4822e-03, chi 1.473e-03
network 5: B 1.2701e-03, chi 1.217e-03
network 6: B 1.3639e-03, chi 1.594e-03
network 7: B 1.0702e-03, chi 9.668e-04
network 8: B 1.4066e-03, chi 1.854e-03
network average B: 1.1547e-03; sd between networks: 2.75e-04
standard error of network average: 9.72e-05
largest network's share of the summed B: 0.160
single-network runs of 300: variance seen 3.752e-06, law 3.590e-06
  of which between networks: 6.616e-08
crossover insertions per network n*: 13981
gas density at 1 atm: 6.116e+18 cm^-3
dissolved O2, network average: 7.062e+15 cm^-3
  standard error from networks: 5.9e+14 cm^-3
network 1 at 800 K: B 6.187e-04, chi 3.605e-04, n for 1 percent 2.77e+07
network 1 at 1000 K: B 6.503e-04, chi 5.497e-04, n for 1 percent 1.82e+07
network 1 at 1200 K: B 7.127e-04, chi 7.652e-04, n for 1 percent 1.31e+07
network 1 at 1400 K: B 7.921e-04, chi 1.003e-03, n for 1 percent 9.96e+06
all tests passed
```
